\section*{Why capacitance profiling smears an abrupt doping step}

\section{Definitions and conventions}

A metal contact lies at $x=0$ on an n-type semiconductor filling $x>0$. The donor density $N(x)$ equals $N_1$ for $x<a$ and $N_2$ for $x>a$. All donors are ionised, holes are neglected, and the electrons follow Boltzmann statistics. The electrostatic potential $\psi$ is zero in the deep bulk, so
\begin{equation}
n=N_2e^{q\psi/kT},\qquad \psi''=\frac{q}{\varepsilon}(n-N),
\end{equation}
where $q>0$ is the elementary charge and $\varepsilon$ the permittivity. The band bending is $V=-\psi(0)$. It equals the reverse bias plus a constant, so both have the same increments.

The ionised charge per area is $qF$, with $F=\int_0^\infty(N-n)\,dx$. Integrating Poisson's equation once gives $\psi'(0)=qF/\varepsilon$. The small-signal capacitance per area, the depth assigned to it and the apparent density are
\begin{equation}
C=q\frac{dF}{dV},\qquad W=\frac{\varepsilon}{C},\qquad
N_{cv}=\frac{2}{q\varepsilon\,d(C^{-2})/dV}.
\end{equation}
The electrons are taken to follow the signal quasi-statically, and any charge at the contact is fixed. The contact region is depleted throughout the sweep. The Debye length at density $N$ is $L_D(N)=\sqrt{\varepsilon kT/(q^2N)}$, and the step lies many Debye lengths from the contact.

\section{What the capacitance measures}

Multiply Poisson's equation by $x$ and integrate by parts:
\begin{equation}
\int_0^\infty x\psi''dx=\bigl[x\psi'-\psi\bigr]_0^\infty=\psi(0)=-V .
\end{equation}
Hence $V=(q/\varepsilon)\int_0^\infty x(N-n)\,dx$. A small bias change alters $n$ but not $N$, so
\begin{equation}
dV=\frac q\varepsilon\int_0^\infty x(-dn)\,dx,\qquad
dF=\int_0^\infty(-dn)\,dx .
\end{equation}
Their ratio gives
\begin{equation}
W=\frac\varepsilon q\frac{dV}{dF}=\frac{\int x\,dn\,dx}{\int dn\,dx}.
\end{equation}
The measured depth is the centroid of the electrons that the signal moves. It is a single number assigned to a distribution of finite width.

For the density, insert $C^{-2}=W^2/\varepsilon^2$ in its definition and then use $dV=(q/\varepsilon)W\,dF$:
\begin{equation}
N_{cv}=\frac{\varepsilon}{qW}\frac{dV}{dW}=\frac{dF}{dW}.
\end{equation}
The apparent density is thus the charge uncovered per unit advance of the centroid. It equals the local doping if the moved electrons see uniform doping. Near a step, part of their distribution lies on each side.

\section{The shape of the probe}

Take uniform doping first. Measure length in $L_D$, potential in $kT/q$ and density in units of the doping. With $y$ the distance from the depletion edge, the potential $U(y)$ obeys $U''=e^U-1$. Multiplying by $U'$ and integrating, with $U=U'=0$ in the bulk, gives
\begin{equation}
\tfrac12U'^2=e^U-1-U .
\end{equation}
On the depleted side $e^U$ is negligible, so $U'^2/2=-1-U$. Choosing the origin of $y$ so that $U'=-y$ there gives
\begin{equation}
U=-1-\tfrac12y^2\qquad(y\text{ large and negative}).
\end{equation}

If the edge is at $x=w$, then $F=U'(-w)=w$ and $V=-U(-w)=1+w^2/2$. Therefore $W=dV/dF=w$ and $N_{cv}=1$: uniform doping is read correctly. A bias change shifts the whole solution rigidly. Since $n=e^{U(x-w)}$, the electrons removed per unit shift have the distribution
\begin{equation}
K(y)=\frac{d}{dy}e^{U(y)}=U'''(y).
\end{equation}

Its moments follow by integration from $-Y$, deep in the depleted part, to the bulk. At $-Y$ we have $U''=-1$, $U'=Y$ and $U=-1-Y^2/2$; in the bulk all three vanish. Hence
\begin{align}
\int K\,dy&=[U'']=0-(-1)=1,\\
\int yK\,dy&=[yU''-U']=0-(Y-Y)=0,\\
\int y^2K\,dy&=[y^2U''-2yU'+2U]\nonumber\\
&=0-(-Y^2+2Y^2-2-Y^2)=2 .
\end{align}
The root-mean-square width of the probe is $\sqrt2\,L_D$. Thermal electrons cannot end at a plane: their density changes by a factor $e$ for each $kT/q$ of potential, and the space charge sets the distance over which that potential develops.

The maximum of $K$ limits the slope of a weak apparent step. In terms of $n=e^U$, $K^2/2=n^2(n-1-\ln n)$. Its derivative is $n[2(n-1-\ln n)+n-1]$, which vanishes when $3(n-1)=2\ln n$. The root below one is $n=0.417$, where $K=0.3185/L_D$.

\section{A weak step}

Let the doping be $1+g(x)$ with $|g|\ll1$, and write the potential as $U(x-w)+v(x)$. Here the zero of potential is where the electron density is one. The deep-bulk value may then differ from zero by a constant, which does not affect derivatives with respect to bias. To first order,
\begin{equation}
v''-e^Uv=-g .
\end{equation}
The function $p(x)=U'(x-w)$ satisfies $p''=e^Up$, as differentiating $U''=e^U-1$ shows. Therefore $(pv'-p'v)'=pv''-p''v=-pg$. Integrate from the contact to the bulk, where $p$ and $p'$ vanish. With $p(0)=w$ and $p'(0)=-1$,
\begin{equation}
w\,v'(0)+v(0)=G(w),\qquad G(w)=\int U'(x-w)g(x)\,dx .
\end{equation}

Let $w$ label the bias, so that the contact potential stays at $-1-w^2/2$ and $v(0)=0$. Then $dV=w\,dw$ and $F=w+h$, where $h=G/w$. To first order in $g$, with primes on $h$ and $G$ denoting $d/dw$,
\begin{align}
W&=\frac{w}{1+h'}=w-wh',\\
N_{cv}&=\frac{dF/dw}{dW/dw}=\frac{1+h'}{1-h'-wh''}\nonumber\\
&=1+2h'+wh''=1+(wh)''=1+G''(w).
\end{align}
Each derivative of $U'(x-w)$ with respect to $w$ brings a minus sign, and two of them cancel. Replacing $w$ by $W$ inside $G''$ changes only second-order terms, so
\begin{equation}
N_{cv}(W)=1+\int K(x-W)\,g(x)\,dx .
\end{equation}
The shape of the moved charge is the resolution function. For a step of height $\eta$ at $a$,
\begin{equation}
N_{cv}(W)=1+\eta\left[1-e^{U(a-W)}\right].
\end{equation}
The abrupt step appears as the mirrored edge of the electron distribution.

The two tails differ. Before the edge reaches the step, the bulk equation is $U''\simeq U$, and the early response decays as $e^{-(a-W)/L_D}$. Once the edge has passed well beyond it, the remaining error is proportional to $e^{-(W-a)^2/2L_D^2}$. A numerical solution of the nonlinear Poisson equation for a 0.4\% step agrees with this shape to within 0.0002 of the step height.

\section{A step of any height}

The first-order result does not cover a factor of three in doping. Two sum rules do. They assume that $W$ increases steadily with bias, which held in every sweep computed here.

Place the edge at $w_1$, many Debye lengths before the step. The band bending comprises a uniform depletion layer and the built-in potential between the two bulks:
\begin{equation}
F_1=N_1w_1,\quad
V_1=\frac{kT}{q}+\frac{qN_1w_1^2}{2\varepsilon}
+\frac{kT}{q}\ln\frac{N_2}{N_1}.
\end{equation}
Now place it at $w_2$, many Debye lengths beyond the step. The uniform solution in the second layer gives $\psi(a)=-kT/q-qN_2(w_2-a)^2/2\varepsilon$ and $\psi'(a)=qN_2(w_2-a)/\varepsilon$. In the first layer $\psi''=-qN_1/\varepsilon$, hence $\psi(0)=\psi(a)-a\psi'(a)-qN_1a^2/2\varepsilon$. Collecting terms,
\begin{align}
F_2&=N_1a+N_2(w_2-a),\\
V_2&=\frac{kT}{q}+\frac{q}{2\varepsilon}
\left[N_1a^2+N_2(w_2^2-a^2)\right].
\end{align}
The logarithm has gone, because the electrons that maintained the built-in potential have been removed. Differentiation confirms that $W=w_1$ and $W=w_2$ at these two ends.

Since $dF=N_{cv}dW$ and $(\varepsilon/q)dV=WN_{cv}dW$, subtracting the end values yields
\begin{align}
\int_{w_1}^{w_2}(N_{cv}-N)\,dW&=0,\\
\int_{w_1}^{w_2}W(N_{cv}-N)\,dW&=
-\frac{\varepsilon kT}{q^2}\ln\frac{N_2}{N_1}.
\end{align}
A perfect profile would make the second integral zero. That contradicts its right-hand side whenever $N_1\ne N_2$ and $T>0$.

To obtain the width, let $D=N_{cv}-N$, which vanishes at both ends up to the neglected tails. Then $\int WD'dW=-\int D\,dW=0$, while $\int W^2D'dW=-2\int WD\,dW$. Because $N'=(N_2-N_1)\delta(W-a)$, the normalised derivative $N_{cv}'/(N_2-N_1)$ has mean $a$ and second central moment
\begin{equation}
\sigma^2=\frac{2\varepsilon kT}{q^2}\,
\frac{\ln(N_2/N_1)}{N_2-N_1}=2L_D^2(N_L),\qquad
N_L=\frac{N_2-N_1}{\ln(N_2/N_1)} .
\end{equation}
An abrupt apparent step would have $\sigma=0$. The Debye length that sets the variance is the one at the logarithmic mean of the two dopings. The result is symmetric in $N_1$ and $N_2$. As $N_2\to N_1$ it returns the weak-step variance $2L_D^2$. For $N_2\gg N_1$ it becomes $2L_D^2(N_2)\ln(N_2/N_1)$: the heavier doping sets the scale of $\sigma$, and the ratio enters through a logarithm. This $\sigma$ measures errors against the step height $|N_2-N_1|$. The relative error on the lightly doped side decays instead on the Debye length of the lighter layer, so for a large ratio the reading there stays wrong over a distance of many $\sigma$.

The moment law was tested with the nonlinear solution. In units of $L_D^2$ at $10^{16}\,\mathrm{cm^{-3}}$ and 300 K, densities of 1 and 3 in units of $10^{16}\,\mathrm{cm^{-3}}$ give variances of 1.0988 (rising) and 1.0992 (falling), against 1.0986 from the law. Densities of 1 and 10 give 0.5118 against 0.5117.

\section{Why the profile resembles the electron density}

In equilibrium, with the edge far away, the electrons around the step also satisfy $\int(n-N)dx=0$. Integration by parts across the step gives
\begin{equation}
\int x(n-N)\,dx=\frac\varepsilon q[x\psi'-\psi]
=-\frac{\varepsilon kT}{q^2}\ln\frac{N_2}{N_1}.
\end{equation}
These are the same two sum rules, so the normalised gradients of $n(x)$ and $N_{cv}$ have the same mean and variance. The two profiles are nevertheless different functions. To find $n(a)$, multiply Poisson's equation by $\psi'$ and use $n\psi'=(kT/q)n'$. On side $i$, integration from the neutral bulk gives
\begin{equation}
\frac{\psi'^2}{2}=\frac{kT}{\varepsilon}
\left[n-N_i-N_i\ln\frac n{N_i}\right].
\end{equation}
The field is continuous at $a$. Equating the two expressions and collecting $\ln n$ gives
\begin{equation}
\ln n(a)=\frac{N_2\ln N_2-N_1\ln N_1}{N_2-N_1}-1 ,
\end{equation}
with all densities in the same unit. This value does not depend on which layer faces the contact, whereas the apparent density at the step does, as the example shows.

\section{A silicide contact on silicon}

Consider PtSi on n-type silicon at 300 K, with a rough barrier of 0.85 eV, relative permittivity 11.7 and a step at 500 nm between $1\times10^{16}$ and $3\times10^{16}\,\mathrm{cm^{-3}}$. The Debye lengths are 40.9 nm and 23.6 nm. The logarithmic mean is $2/\ln3=1.82$ in units of $10^{16}\,\mathrm{cm^{-3}}$, so
\begin{equation}
\sigma=40.9\,\mathrm{nm}\sqrt{2/1.82}=42.9\,\mathrm{nm}
\quad(810\text{ bohr}).
\end{equation}

This is the width for a complete sweep. In the upward case described below, zero bias already places the centroid at 283 nm, about five Debye lengths before the step. A sweep starting there misses part of the early tail and gives a slightly smaller $\sigma$.

The computed densities, in $10^{16}\,\mathrm{cm^{-3}}$, are as follows. ``Up'' means that the lighter layer faces the contact; ``down'' is the reverse order.

\begin{center}
\begin{tabular}{rcccc}
depth (nm) & $n$, up & $N_{cv}$, up & $n$, down & $N_{cv}$, down\\
400 & 1.05 & 1.07 & 2.98 & 2.97\\
450 & 1.19 & 1.22 & 2.83 & 2.78\\
500 & 1.91 & 1.80 & 1.91 & 1.99\\
550 & 2.83 & 2.90 & 1.19 & 1.24\\
600 & 2.98 & 3.00 & 1.05 & 1.02
\end{tabular}
\end{center}

In the upward case the reading is already 22\% above the true doping 50 nm before the step. The 10--90\% widths are 96.5 nm (up) and 106.5 nm (down). They differ although $\sigma$ is the same, because equal variance does not imply equal shape.

Finer bias steps do not help, since $N_{cv}$ is already defined by derivatives. Nor is the test signal the cause: a small bias change moves the centroid by $dW=\varepsilon\,dV/(qWN_{cv})$, which for 30 mV peak to peak at the step is about 2 nm in either order. The output lines labelled ``edge motion'' give 3.65 and 1.32 nm instead, because they divide the voltage by the contact field; this replaces $N_{cv}$ at the step by $F/W$, the total uncovered charge (including the part beyond the step) divided by the depth. Temperature does matter. At fixed ionised doping $\sigma\propto\sqrt T$, and the solution at 75 K gives 21.4 nm. This isolates the thermal cause; it is not a prediction for silicon at 75 K, where donors partly freeze out.

The effects left out of the model can be estimated for this example. At the largest reverse biases, near 7 V, the peak fields are 0.17 MV/cm (up) and 0.26 MV/cm (down). Rough ionisation coefficients give avalanche integrals of 0.006 and 0.06, well below the breakdown value of one. Barrier lowering of 46--57 meV and tunnelling raise the leakage, but its estimated conductance stays below 0.1\% of the capacitive admittance at 1 MHz. At $3\times10^{16}\,\mathrm{cm^{-3}}$ the degeneracy correction is about 0.04\%, and about 1\% of the donors are neutral in the bulk. Holes at the contact amount to at most 0.2\% of the donor charge at zero bias.

A real layer also has a transition of finite width. For a graded transition between two plateaus, the end values become $F=\int_0^wN\,dx$ and $V=kT/q+(q/\varepsilon)\int_0^wxN\,dx$, with the same built-in term before the transition. The sum rules are unchanged, so the variance $s^2$ of the normalised doping gradient adds to $\sigma^2$. An assumed grading of $s=20$ nm would raise the apparent width from 42.9 to $\sqrt{42.9^2+20^2}=47$ nm. Deep traps that follow the bias but not the test signal violate the quasi-static assumption, and the moment law then no longer applies.

The limit concerns reading $N_{cv}(W)$ directly as doping. If the transition is known to be abrupt, its position can still be found from the mean of $N_{cv}'$, and its two densities from the plateaus. That information comes from the assumed form of the profile; the measured curve alone does not display the step. The full numerical output follows.

\section*{Calculated quantities}
\begin{verbatim}
kernel: area 1.00000, mean -0.00000 L_D, var 2.0000 L_D^2
kernel: skewness 0.822, peak 0.3185 /L_D
kernel: n/N at peak 0.4172, 10-90% width 3.447 L_D
weak step 0.4%: largest shape error 0.00020 of step
N1:N2 1:3, T 300 K: variance 1.0988, law 1.0986 L_ref^2
N1:N2 3:1, T 300 K: variance 1.0992, law 1.0986 L_ref^2
N1:N2 1:10, T 300 K: variance 0.5118, law 0.5117 L_ref^2
N1:N2 1:3, T 75 K: variance 0.2748, law 0.2747 L_ref^2
equilibrium carriers 1:3: variance 1.0988 L_ref^2
equilibrium density at step 1.9116e16 cm^-3
T 300 K, eps_r 11.7, barrier 0.85 eV, step 500 nm
kT/q 25.852 mV; L_D at 1e16: 40.88 nm, at 3e16: 23.60 nm
log-mean doping 1.8205e16 cm^-3, sigma 42.85 nm = 809.8 bohr
sigma at 75 K, full ionisation assumed: 21.43 nm
order 1e16 to 3e16: zero-bias W 282.8 nm, 10-90% width 96.5 nm
depth nm | doping, carriers, C-V (1e16 cm^-3) | reverse bias V
400 | 1, 1.052, 1.065 | 0.633
450 | 1, 1.193, 1.221 | 1.004
475 | 1, 1.396, 1.417 | 1.238
500 | step, 1.912, 1.795 | 1.537
525 | 3, 2.546, 2.415 | 1.952
550 | 3, 2.831, 2.896 | 2.512
600 | 3, 2.979, 3.000 | 3.838
max reverse bias 6.85 V, field 0.170 MV/cm, ionisation integral 0.0062
barrier lowering 45.8 meV, tunnelling factor 1.32, leakage 4.04e-07 A/cm2
leakage/capacitive admittance at 1 MHz < 1.7e-04; contact holes/donor charge 1.6e-03
edge motion for 30 mV peak-to-peak signal 3.65 nm
order 3e16 to 1e16: zero-bias W 167.0 nm, 10-90% width 106.5 nm
depth nm | doping, carriers, C-V (1e16 cm^-3) | reverse bias V
400 | 3, 2.979, 2.972 | 3.061
450 | 3, 2.831, 2.783 | 4.015
475 | 3, 2.546, 2.472 | 4.488
500 | step, 1.912, 1.989 | 4.910
525 | 1, 1.396, 1.530 | 5.256
550 | 1, 1.193, 1.235 | 5.540
600 | 1, 1.052, 1.024 | 6.028
max reverse bias 7.04 V, field 0.263 MV/cm, ionisation integral 0.0573
barrier lowering 56.9 meV, tunnelling factor 1.95, leakage 9.17e-07 A/cm2
leakage/capacitive admittance at 1 MHz < 3.8e-04; contact holes/donor charge 5.2e-04
edge motion for 30 mV peak-to-peak signal 1.32 nm
at 3e16 cm^-3: degeneracy correction 0.038%, neutral donors 1.19%
\end{verbatim}
